# The electron barrier at a charged silicon grain boundary: test program

```python
"""Barrier at a charged grain boundary in n-type silicon.
Result under test: E_b = q^2 N_t^2 / (8 eps N_D) in the depletion approximation,
and E - kT (1 - exp(-E/kT)) = E_b when mobile electrons are included.
N_t: filled traps per area, N_D: donors per volume, eps: permittivity,
E: barrier height, kT: thermal energy. Internal units: nm, V, eV, K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Inputs: the exercise's densities and rough typical silicon parameters
traps_cm2, donors_cm3 = 1e12, 1e17
eps_r, gap, dos_mass, donor_depth = 11.7, 1.12, 1.08, 0.045
light_mass, heavy_mass, grain_nm = 0.19, 0.92, 300.0
T_room, T_hot = 300.0, 400.0
Nt, Nd = traps_cm2 * 1e-14, donors_cm3 * 1e-21
trap_depth = gap / 2
q_over_eps = const.e / (eps_r * const.epsilon_0) * 1e9   # V nm
k_eV = const.k / const.e
kT = k_eV * T_room


def band_density(T):
    """Effective density of conduction-band states, nm^-3."""
    mass = dos_mass * const.m_e
    return 2 * (2 * np.pi * mass * const.k * T / const.h**2)**1.5 * 1e-27


def depletion_barrier(sheet):
    return q_over_eps * sheet**2 / (8 * Nd)


def full_barrier(sheet, T):
    """Root of the first integral with Boltzmann electrons."""
    t = k_eV * T
    target = depletion_barrier(sheet)
    return brentq(lambda E: E + t * np.expm1(-E / t) - target, 1e-9, target + 2 * t)


def filling(barrier, T):
    """Filled fraction of midgap traps; neutral state has spin weight 2."""
    t = k_eV * T
    fermi_above_trap = trap_depth - barrier - t * np.log(band_density(T) / Nd)
    return 1 / (1 + 2 * np.exp(-fermi_above_trap / t))


def consistent_barrier(density, T):
    t = k_eV * T

    def mismatch(E):
        return E + t * np.expm1(-E / t) - depletion_barrier(density * filling(E, T))
    return brentq(mismatch, 1e-6, 1.0)


h = 0.1
x = np.arange(2501) * h


def poisson_profile(sheet, T, n1=np.inf):
    """Newton solution of Poisson's equation; n1 controls donor ionization."""
    t = k_eV * T
    edge = sheet / (2 * Nd)
    u = q_over_eps * Nd / 2 * np.maximum(edge - x, 0)**2
    n_bulk = 2 * Nd / (1 + np.sqrt(1 + 4 * Nd / n1))
    field = q_over_eps * sheet / 2
    for _ in range(80):
        n = n_bulk * np.exp(-u / t)
        charge = Nd / (1 + n / n1) - n
        slope = (1 + Nd / n1 / (1 + n / n1)**2) * n / t
        res = np.zeros_like(u)
        res[1:-1] = u[:-2] - 2 * u[1:-1] + u[2:] - h**2 * q_over_eps * charge[1:-1]
        res[0] = 2 * (u[1] - u[0]) + 2 * h * field - h**2 * q_over_eps * charge[0]
        res[-1] = u[-1]
        band = np.ones((3, len(u)))
        band[1] = -2 - h**2 * q_over_eps * slope
        band[0, 1] = 2
        band[1, -1] = 1
        band[2, -2] = 0
        step = solve_banded((1, 1), band, -res)
        u = u + step
        if np.max(np.abs(step)) < 1e-9:
            return u
    raise AssertionError("Poisson iteration did not converge")


W = Nt / (2 * Nd)
E_dep = depletion_barrier(Nt)
E_full = full_barrier(Nt, T_room)

# Nonlinear Poisson equation against the first integral and the cold limit
profile = poisson_profile(Nt, T_room)
assert abs(profile[0] - E_full) < 2e-5
cold = poisson_profile(Nt, 30.0)[0]
assert abs(cold - E_dep - k_eV * 30.0) < 2e-5

# Self-consistent filling, checked with the differential equation
E_hot = consistent_barrier(Nt, T_hot)
fill_hot = filling(E_hot, T_hot)
E_hot_numeric = poisson_profile(Nt * fill_hot, T_hot)[0]
assert abs(E_hot_numeric - E_hot) < 5e-5
assert abs(filling(E_hot_numeric, T_hot) - fill_hot) < 1e-3
E_room = consistent_barrier(Nt, T_room)
fill_room = filling(E_room, T_room)
assert fill_room > 0.99
E_double = consistent_barrier(2 * Nt, T_room)
fill_double = filling(E_double, T_room)

# Incomplete ionization of donors (ground state has spin weight 2)
n1_room = band_density(T_room) / 2 * np.exp(-donor_depth / kT)
ionized = 2 / (1 + np.sqrt(1 + 4 * Nd / n1_room))
shift_ion = poisson_profile(Nt, T_room, n1_room)[0] - profile[0]


# Discrete charges between grounded planes at the two depletion edges
def image_sum(r, z, M):
    """Potential at the origin over q/(4 pi eps), charge at (r, z)."""
    total = np.zeros(np.broadcast(r, z).shape)
    for n in range(-M, M + 1):
        sign = -1 if n % 2 else 1
        weight = 0.5 if abs(n) == M else 1.0
        total += sign * weight / np.sqrt(r**2 + (2 * n * W + sign * z)**2)
    return total


coulomb = q_over_eps / (4 * np.pi)


def charge_moments(cutoff):
    """Mean and standard deviation of the electron energy at the boundary."""
    dr = (6 * W - cutoff) / 1200
    r = cutoff + (np.arange(1200) + 0.5) * dr
    dz = W / 80
    z = (np.arange(80) + 0.5) * dz
    trap = coulomb * image_sum(r, 0.0, 60)
    donor = coulomb * image_sum(r[:, None], z[None, :], 60)
    ring = 2 * np.pi * r * dr
    mean = Nt * np.sum(ring * trap) - 2 * Nd * dz * np.sum(ring[:, None] * donor)
    var = Nt * np.sum(ring * trap**2)
    var += 2 * Nd * dz * np.sum(ring[:, None] * donor**2)
    return mean, np.sqrt(var)


mean_discrete = charge_moments(0.0)[0]
assert abs(mean_discrete / E_dep - 1) < 0.02
cut_small, cut_large = 5.0, 10.0
spread_small = charge_moments(cut_small)[1]
spread_large = charge_moments(cut_large)[1]

# Random placement against the variance integral
rng = np.random.default_rng(7)
samples, radius = 1000, 4 * W
area = np.pi * (radius**2 - cut_small**2)
energy = np.zeros(samples)
for density, half_width, sign in ((Nt, 0.0, 1), (2 * W * Nd, W, -1)):
    counts = rng.poisson(density * area, samples)
    owner = np.repeat(np.arange(samples), counts)
    r = np.sqrt(rng.uniform(cut_small**2, radius**2, len(owner)))
    z = rng.uniform(-1, 1, len(owner)) * half_width
    energy += sign * np.bincount(owner, coulomb * image_sum(r, z, 20), samples)
spread_random = np.std(energy)
assert abs(spread_random / spread_small - 1) < 0.09


# Quantum transmission by stepping the Schrodinger equation on a grid
def transmission(U, spacing, E, mass):
    hop = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18 / spacing**2
    theta = np.arccos(1 - E / (2 * hop))
    after, here = np.exp(1j * theta), np.ones(len(E), complex)
    for value in U[::-1]:
        after, here = here, (2 + (value - E) / hop) * here - after
    incoming = np.abs(after * np.exp(1j * theta) - here)**2 / (4 * np.sin(theta)**2)
    return 1 / incoming


# Known transmission of a sech-squared barrier
height, length = 0.1, 3.0
E_test = np.array([0.06, 0.09, 0.12])
grid = np.arange(-60, 60 + h / 2, h)
unit = 2 * light_mass * const.m_e * const.e / const.hbar**2 * 1e-18
s = np.sinh(np.pi * length * np.sqrt(unit * E_test))**2
c = np.cosh(np.pi / 2 * np.sqrt(4 * unit * height * length**2 - 1))**2
T_num = transmission(height / np.cosh(grid / length)**2, h, E_test, light_mass)
assert np.allclose(T_num, s / (s + c), rtol=0.02)

half = profile[:1501]
barrier_shape = np.concatenate((half[:0:-1], half))
E_grid = np.linspace(0.01, E_full + 15 * kT, 1000)


def current_factor(mass):
    """Quantum current over the classical over-barrier current."""
    T_E = transmission(barrier_shape, h, E_grid, mass)
    flux = trapezoid(T_E * np.exp(-(E_grid - E_full) / kT), E_grid)
    return flux / kT


factor_light = current_factor(light_mass)
factor_heavy = current_factor(heavy_mass)
assert abs(kT * np.log(factor_light)) < kT

debye = np.sqrt(kT / (q_over_eps * Nd))
bulk_gap = kT * np.log(band_density(T_room) / Nd)
field_MV = q_over_eps * Nt / 2 * 10
assert grain_nm > 2 * W

print(f"Trap density: {traps_cm2:.1e} cm^-2")
print(f"Donor density: {donors_cm3:.1e} cm^-3")
print(f"Relative permittivity: {eps_r}")
print(f"Temperature: {T_room:.0f} K; kT = {kT:.5f} eV")
print(f"Silicon gap (rough): {gap} eV; trap depth below E_C: {trap_depth:.2f} eV")
print(f"Density-of-states mass (rough): {dos_mass} electron masses")
print(f"Donor depth (rough): {donor_depth} eV")
print(f"q/eps: {q_over_eps:.4f} V nm")
print(f"Depletion width on each side: {W:.1f} nm")
print(f"Field beside the boundary: {field_MV:.4f} MV/cm")
print(f"Depletion barrier: {E_dep:.4f} eV = {E_dep*const.e:.3e} J")
print(f"Wrong one-sided barrier: {q_over_eps*Nt**2/(2*Nd):.4f} eV")
print(f"Grain size (rough): {grain_nm:.0f} nm; neutral core (depletion approximation): {grain_nm-2*W:.0f} nm")
print(f"Debye length: {debye:.2f} nm")
print(f"Barrier with mobile electrons, full traps: {E_full:.4f} eV")
print(f"Same from Poisson equation: {profile[0]:.4f} eV")
print(f"Rise over depletion barrier: {E_full-E_dep:.4f} eV")
print(f"Boundary electron density overestimate: {np.exp((E_full-E_dep)/kT):.3f} times")
print(f"Poisson barrier at 30 K, donors kept ionized: {cold:.4f} eV")
print(f"Conduction-band state density: {band_density(T_room)*1e21:.3e} cm^-3")
print(f"Bulk E_C - E_F: {bulk_gap:.4f} eV")
print(f"Boundary E_C - E_F, full traps: {bulk_gap+E_full:.4f} eV")
print(f"Fermi level above trap level: {trap_depth-bulk_gap-E_full:.4f} eV")
print(f"Self-consistent trap filling at 300 K: {100*fill_room:.3f} percent")
print(f"Self-consistent barrier at 300 K: {E_room:.4f} eV")
print(f"Self-consistent trap filling at {T_hot:.0f} K: {100*fill_hot:.2f} percent")
print(f"Self-consistent barrier at {T_hot:.0f} K: {E_hot:.4f} eV")
print(f"Twice the traps, full-filling formula: {depletion_barrier(2*Nt):.4f} eV")
print(f"Twice the traps, self-consistent barrier: {E_double:.4f} eV")
print(f"Twice the traps, filling: {100*fill_double:.2f} percent")
print(f"Bulk donor ionization: {100*ionized:.2f} percent")
print(f"Barrier shift from incomplete ionization: {1000*shift_ion:.3f} meV")
print(f"Degeneracy measure N_D/N_c: {100*Nd/band_density(T_room):.3f} percent")
for name, mass, factor in (("light", light_mass, factor_light),
                           ("heavy", heavy_mass, factor_heavy)):
    print(f"Quantum/classical current, {name} mass {mass}: {factor:.4f}")
    print(f"  equivalent barrier shift: {-1000*kT*np.log(factor):.3f} meV")
print(f"Square per trap, side: {Nt**-0.5:.1f} nm; cube per donor, side: {Nd**(-1/3):.1f} nm")
print(f"Mean barrier from discrete charges: {mean_discrete:.4f} eV")
print(f"Barrier spread, {cut_small:.0f} nm cutoff: {spread_small:.4f} eV")
print(f"Barrier spread, {cut_large:.0f} nm cutoff: {spread_large:.4f} eV")
print(f"Spread from random placement, {cut_small:.0f} nm cutoff: {spread_random:.4f} eV")
print("success")
```

Running it gives:

```
Trap density: 1.0e+12 cm^-2
Donor density: 1.0e+17 cm^-3
Relative permittivity: 11.7
Temperature: 300 K; kT = 0.02585 eV
Silicon gap (rough): 1.12 eV; trap depth below E_C: 0.56 eV
Density-of-states mass (rough): 1.08 electron masses
Donor depth (rough): 0.045 eV
q/eps: 1.5466 V nm
Depletion width on each side: 50.0 nm
Field beside the boundary: 0.0773 MV/cm
Depletion barrier: 0.1933 eV = 3.097e-20 J
Wrong one-sided barrier: 0.7733 eV
Grain size (rough): 300 nm; neutral core (depletion approximation): 200 nm
Debye length: 12.93 nm
Barrier with mobile electrons, full traps: 0.2192 eV
Same from Poisson equation: 0.2192 eV
Rise over depletion barrier: 0.0258 eV
Boundary electron density overestimate: 2.718 times
Poisson barrier at 30 K, donors kept ionized: 0.1959 eV
Conduction-band state density: 2.816e+19 cm^-3
Bulk E_C - E_F: 0.1458 eV
Boundary E_C - E_F, full traps: 0.3650 eV
Fermi level above trap level: 0.1950 eV
Self-consistent trap filling at 300 K: 99.896 percent
Self-consistent barrier at 300 K: 0.2188 eV
Self-consistent trap filling at 400 K: 96.36 percent
Self-consistent barrier at 400 K: 0.2139 eV
Twice the traps, full-filling formula: 0.7733 eV
Twice the traps, self-consistent barrier: 0.3774 eV
Twice the traps, filling: 67.43 percent
Bulk donor ionization: 96.25 percent
Barrier shift from incomplete ionization: 0.019 meV
Degeneracy measure N_D/N_c: 0.355 percent
Quantum/classical current, light mass 0.19: 1.4481
  equivalent barrier shift: -9.572 meV
Quantum/classical current, heavy mass 0.92: 1.2128
  equivalent barrier shift: -4.988 meV
Square per trap, side: 10.0 nm; cube per donor, side: 21.5 nm
Mean barrier from discrete charges: 0.1933 eV
Barrier spread, 5 nm cutoff: 0.0408 eV
Barrier spread, 10 nm cutoff: 0.0322 eV
Spread from random placement, 5 nm cutoff: 0.0419 eV
success
```
